# Strain, site potentials and core-level references in point-ion MgO

## Problem

The valence-band offset between a gate oxide and a semiconductor can be computed in two parts. An interface calculation supplies the energy of a core level inside the oxide layer. A separate bulk calculation supplies the separation between the valence edge and that core level. If the layer is strained and the bulk crystal is not, the second part may be wrong.

Take MgO in the rock-salt structure as a lattice of point charges, $+2e$ on Mg and $-2e$ on O, with the lattice constant set to $a=0.421$ nm, a model input near the real value of about 0.42 nm. The cation–anion spacing is $d=a/2=0.2105$ nm. The site potential $V_X$ is the electrostatic potential at the nucleus of ion $X$, with the term due to that ion's own charge removed, measured from the average potential of the unit cell.

1. Find $V_{\rm O}$ and $V_{\rm Mg}$.
2. Every length grows by the fraction $\eta=0.01$, with the charges fixed. Find the changes of the site potentials.
3. The valence edge of MgO is mainly of O 2p character; let it follow the O site. Decide which unstrained core-level references fail, and by how much.
4. Repeat the estimate for a (001) film stretched by 1% in its plane and free to relax along its normal.
5. Find what changes when the ions have extended electron clouds.

## First estimate by scaling

The model contains one length, $d$, and one charge, $2e$. Every potential in it is therefore a pure number times $2e/(4\pi\varepsilon_0 d)$. Each ion is surrounded by ions of the opposite sign, so the potential should be positive at O and negative at Mg. The nearest shells of neighbours alternate in sign and largely cancel, so take the pure number to be one. With $e/(4\pi\varepsilon_0)=1.440$ V nm,

$$|V|\sim\frac{2\times1.440\ \text{V nm}}{0.2105\ \text{nm}}=13.7\ \text{V}.$$

Since $V\propto1/d$, a stretch of 1% lowers the magnitude by about 1%, or 0.14 V. The estimate fixes the sign and the dependence on $d$. The prefactor, and the role of the cell mean, need the lattice sum.

## Exact solution of the point-ion model

### The cell mean

Let $\phi(\mathbf r)$ be the periodic potential with zero cell mean. It obeys $\nabla^2\phi=-\rho/\varepsilon_0$, which with periodicity and zero mean determines it uniquely: the difference of two solutions would be a periodic harmonic function, hence a constant, and the constant would have zero mean.

Shift the lattice by $d$ along a cube axis. Every Mg lands on an O position and every O on a Mg position, so $\rho(\mathbf r+d\hat{\mathbf x})=-\rho(\mathbf r)$. The shifted potential has zero mean and belongs to the reversed charge, so by uniqueness

$$\phi(\mathbf r+d\hat{\mathbf x})=-\phi(\mathbf r).$$

The self-terms removed at the two sites also have opposite signs, and therefore $V_{\rm O}=-V_{\rm Mg}$. If potentials $U_X$ are measured from any other zero, then $U_X=V_X+C$, and subtraction gives

$$V_{\rm O}=\tfrac12\,(U_{\rm O}-U_{\rm Mg}).$$

The site potential relative to the mean is thus half the difference between the sites, whatever the zero.

### A convergent lattice sum

The bare sum of $\pm1/r$ depends on the order of its terms. To remove the ambiguity, divide the crystal into small cubes of side $d$ with ions at their corners. Each ion is shared by eight cubes, so each cube carries $\pm2e/8$ at each corner. Measured from the cube's centre, the corners lie at $(\sigma_x,\sigma_y,\sigma_z)\,d/2$ with each $\sigma=\pm1$, and their charges are $q=\pm(e/4)\,\sigma_x\sigma_y\sigma_z$ with one overall sign per cube.

A moment of this charge is a sum over the corners. It vanishes whenever some $\sigma$ occurs to an odd power, because the terms with $\sigma=+1$ and $\sigma=-1$ cancel. The total charge contains $\sigma_x\sigma_y\sigma_z$ and vanishes. The dipole component along $x$ contains $\sigma_x^2\sigma_y\sigma_z=\sigma_y\sigma_z$ and vanishes. The second moment $\sum q\,xy$ contains $\sigma_z$, and $\sum q\,x^2$ contains $\sigma_x\sigma_y\sigma_z$; both vanish. The first surviving moment is $\sum q\,xyz$, an octupole, whose potential falls as $R^{-4}$. The number of cubes at distance $R$ grows as $R^2$, so the sum over cubes converges absolutely.

This sum also has zero cell mean. For the potential $\varphi$ of one cube, use $\nabla^2r^2=6$ and Green's identity:

$$\int\varphi\,d^3r=\frac16\int\varphi\,\nabla^2r^2\,d^3r
=\frac16\int r^2\,\nabla^2\varphi\,d^3r+\frac16\oint\left(2r\varphi-r^2\frac{\partial\varphi}{\partial r}\right)dS .$$

On a sphere of radius $R$ both surface terms scale as $R^{-3}\times R^2=R^{-1}$ and vanish as $R\to\infty$. Inserting Poisson's equation gives

$$\int\varphi\,d^3r=-\frac{1}{6\varepsilon_0}\int\rho\,r^2\,d^3r .$$

All eight corners have $r^2=3d^2/4$ and their charges add to zero, so the right side is zero. The cell average of a periodic sum of such potentials is the sum of the integrals of $\varphi$ over all space, for the cubes in one cell, divided by the cell volume. It is therefore zero.

For a Mg ion at the centre of a crystal assembled from small cubes,

$$V_{\rm Mg}=\frac{2e}{4\pi\varepsilon_0d}\sum_{(i,j,k)\neq0}\frac{w_{ijk}(-1)^{i+j+k}}{\sqrt{i^2+j^2+k^2}}\equiv-\frac{2\alpha e}{4\pi\varepsilon_0d}.$$

The weight $w$ is 1 inside, 1/2 on a face, 1/4 on an edge and 1/8 at a corner of the crystal. The smallest such crystal has six face ions, twelve edge ions and eight corner ions around the centre. It gives $-6/2+(12/4)/\sqrt2-(8/8)/\sqrt3=-1.46$, already within 20% of the limit.

In a crystal reaching 12 spacings from its centre, half the difference between the sums at a central Mg and at a neighbouring O gives $\alpha=1.74756$. An Ewald summation, which omits the uniform Fourier component and so sets the mean to zero, gives 1.747565. The two site sums in the finite crystal add to $-3.9\times10^{-6}$, in accord with the zero mean just derived. Hence

$$V_{\rm O}=\frac{2\times1.7476\times1.440\ \text{V nm}}{0.2105\ \text{nm}}=23.91\ \text{V},\qquad V_{\rm Mg}=-23.91\ \text{V}.$$

### Isotropic expansion

Multiply all lengths by $s=1+\eta$. Conservation of each charge requires $\rho_s(\mathbf r)=s^{-3}\rho(\mathbf r/s)$. Try $\phi_s(\mathbf r)=s^{-1}\phi(\mathbf r/s)$. Two derivatives bring out a factor $s^{-2}$, so

$$\nabla^2\phi_s(\mathbf r)=s^{-3}(\nabla^2\phi)(\mathbf r/s)=-\frac{s^{-3}\rho(\mathbf r/s)}{\varepsilon_0}=-\frac{\rho_s(\mathbf r)}{\varepsilon_0}.$$

The trial function solves the strained problem and keeps its zero mean. The self-term scales in the same way, since $1/r=s^{-1}/(r/s)$. Thus $V_X(s)=V_X/s$ and

$$\Delta V_X=V_X\left(\frac1{1+\eta}-1\right)=-\frac{\eta}{1+\eta}V_X .$$

For $\eta=0.01$,

$$\Delta V_{\rm O}=-\frac{0.01}{1.01}\times23.91\ \text{V}=-0.237\ \text{V},\qquad\Delta V_{\rm Mg}=+0.237\ \text{V}.$$

"One percent" must refer to length. If the volume grows by 1%, each length grows by about one third of that, and the O site changes by only $-0.079$ V.

### Consequence for core-level references

An electron at site $X$ has electrostatic energy $-eV_X$. Expansion therefore raises levels on O by 0.237 eV and lowers levels on Mg by 0.237 eV, if the levels of each ion move rigidly with its site potential. Let $D_X=E_v-E_X$ be the separation between the valence edge and a core level on $X$. The cell mean cancels from $D_X$, and

$$\Delta D_{\rm Mg}=-e\Delta V_{\rm O}+e\Delta V_{\rm Mg}=2\times0.2367\ \text{eV}=0.473\ \text{eV},$$

$$\Delta D_{\rm O}=-e\Delta V_{\rm O}+e\Delta V_{\rm O}=0 .$$

The valence edge at the interface follows from $E_v=E_X^{\rm interface}+D_X$. With a Mg core level and the unstrained $D_{\rm Mg}$, the edge of an expanded layer is placed 0.47 eV too low. If the semiconductor side is held fixed and its valence edge lies above that of the oxide, the valence offset comes out 0.47 eV too large. If the oxide gap is also held fixed, its conduction edge is placed too low by the same amount.

With an O core level the error is zero in this model. The site shift of 0.24 V therefore does not invalidate every unstrained core-level reference. It enters doubled for the cation, cancels for the anion, and appears once in a core energy tabulated against the point-ion cell mean.

### A film under biaxial strain

For a small homogeneous strain $\varepsilon_{ij}$ the first-order change is linear, $\delta V=\sum_{ij}A_{ij}\varepsilon_{ij}$, where $A$ has the cubic symmetry of the unstrained site. A half-turn about $x$ reverses $A_{xy}$ and $A_{xz}$, so both must vanish; a half-turn about $y$ removes $A_{yz}$. A third of a turn about a body diagonal permutes the axes and makes the diagonal elements equal. Hence $\delta V=A_0\,{\rm tr}\,\varepsilon$. Isotropic strain has trace $3\eta$ and gives $-V\eta$ to first order, so $A_0=-V/3$ and

$$\delta V=-\tfrac13V\,{\rm tr}\,\varepsilon .$$

In a (001) film with a free surface the normal stress vanishes, $C_{11}\varepsilon_{zz}+2C_{12}\eta=0$. With the rough ratio $C_{12}/C_{11}=0.32$, the normal strain is $\varepsilon_{zz}=-2\times0.32\times1\%=-0.64\%$. The trace is $2\%-0.64\%=1.36\%$, and

$$\delta V_{\rm O}=-\tfrac13\times23.91\ \text{V}\times0.0136=-0.108\ \text{V}.$$

The full lattice sum for the strained cell gives $-0.104$ V; the difference is of second order in strain. Contraction along the normal thus leaves less than half of the isotropic shift. The point-ion error of a Mg reference is twice the site shift, about 0.21 eV. This counts the mean O level alone: the strained O site is no longer cubic, so its three 2p levels split, which this figure leaves out. A Hartree–Fock O$^{2-}$ ion in the strained point-ion lattice gives a splitting of 0.07 to 0.09 eV, depending on the basis set, with the in-plane pair 0.02 to 0.03 eV above the mean. An O reference is therefore not exact in a film even without neighbouring clouds, and band formation may change the splitting.

## Comparison of the estimate with the exact result

The scaling argument gave 13.7 V and a change of 0.14 V; the lattice sum gives 23.9 V and 0.237 V. The estimated change is 42% below the exact one. The discrepancy comes from the factor $\alpha=1.75$, which was set to one. Using $\eta$ in place of $\eta/(1+\eta)$ offsets it very slightly: with the correct $\alpha$, the linear estimate is 0.239 V, 1% above the exact change.

The scaling in $d$ was right because the model has no second length. Real ions bring one in, the size of their electron clouds, and the simple $1/d$ law then no longer governs all the levels.

## Ions with extended clouds

### The mean potential acquires a new term

Replace each point ion by a nucleus and a spherical cloud of $N$ electrons with density $n(r)$. Relative to a point ion of the same net charge, the added charge density is $-en(r)+Ne\,\delta(\mathbf r)$. It is neutral and spherical, so its potential vanishes outside the cloud and the surface terms in Green's identity vanish. The delta function contributes nothing to $\int\rho r^2\,d^3r$, while the cloud contributes $-e\langle r^2\rangle$, where $\langle r^2\rangle$ is summed over the electrons of the ion. The two minus signs combine to raise the cell mean by

$$V_0=\frac{e}{6\varepsilon_0\Omega}\sum_{\rm ions}\langle r^2\rangle ,\qquad\Omega=\frac{a^3}{4},$$

where the sum covers one Mg and one O, and $\Omega$ is the volume per formula unit. Measured from the new mean, every electron level is higher by $eV_0$. This shift is common to all levels and cancels from $D_X$.

To obtain numbers, O$^{2-}$ and Mg$^{2+}$ were computed separately by the Hartree–Fock method, each in the spherically averaged field of the surrounding point ions, and their densities were superposed. Orbital energies serve as levels. The second moments are 24.67 bohr² for O$^{2-}$ and 4.72 bohr² for Mg$^{2+}$, which give $V_0=13.30$ V.

Under 1% expansion the volume factor alone would multiply $V_0$ by $1.01^{-3}=0.971$. The O$^{2-}$ moment meanwhile grows to 24.82 bohr² and offsets part of the fall. The net change is $-0.324$ V, larger in magnitude than the site shift of the point-ion model.

### The levels no longer move rigidly

The Mg 2p level falls by 0.237 eV, as the point-ion model predicts. With the basis set used here, the O 1s level rises by 0.116 eV, about half the point-ion value. The averaged external potential is constant inside the nearest-neighbour shell, where the 1s electron sits, so its change alone would raise the level by 0.237 eV. The remainder, $-0.121$ eV, comes from the response of the ion's own electrons. Its sign agrees with the growth of the cloud, which weakens the repulsion felt at the nucleus.

The O 2p level rises by 0.161 eV. An O 1s reference therefore acquires an error of $0.161-0.116=0.046$ eV, computed before rounding. It is no longer zero, and it grows when the neighbours have electrons of their own, as the last section shows.

Neighbouring clouds also penetrate the sites and change the potential there. This effect is evaluated at each nucleus and applied to all levels of that ion, which is only approximate for the extended O 2p level. On expansion it shifts the levels by $-0.002$ eV at O and $+0.014$ eV at Mg. The cation separation becomes

$$\Delta D_{\rm Mg}=(0.161-0.002)-(-0.237+0.014)=0.382\ \text{eV},$$

about four fifths of the point-ion result. Going from triple- to quadruple-zeta basis sets changes it by $-0.0004$ eV, and enlarging the embedding cube from 4 to 6 spacings changes it by less than 0.0001 eV. The small basis shift does not prove convergence, however. More flexible sets of uncontracted s and p functions lower $\Delta D_{\rm Mg}$ by 0.01 to 0.03 eV, lower the O 1s rise to between 0.08 and 0.09 eV and raise $V_0$ by 0.12 to 0.17 V; even-tempered sets with very diffuse functions also raise the error of the O 1s reference from 0.046 to about 0.058 eV. The radial quadrature matters as well, because the averaged field has kinks at the shell radii: integrating piecewise between them, with the same O basis, moves the O 1s rise to 0.111 eV, the change of $V_0$ to $-0.321$ V and $\Delta D_{\rm Mg}$ to 0.380 eV. Even within the embedded-ion model, the level shifts are therefore uncertain by a few hundredths of an eV, and the sign of the $-0.002$ eV term at O is not resolved. Nor do these tests measure the physics the model omits.

Measured from the mean of the extended-ion crystal, the core levels change by

$$\text{O 1s}:\ 0.116-0.002-0.324=-0.210\ \text{eV},$$

$$\text{Mg 2p}:\ -0.237+0.014-0.324=-0.547\ \text{eV}.$$

The O core level now moves in the opposite direction to the point-ion prediction. Flexible uncontracted basis sets move these two values to about $-0.24$ and $-0.53$ eV. The sizes of these shifts are less secure than the sign for O. If the six Mg neighbours of the O ion are given their electrons, a calculation with one modest basis set lowers $V_0$ to about 11.7 V and makes the O 1s change about $-0.35$ eV. The figure of 0.24 V thus belongs to the point-ion mean and should not be used to correct core energies tabulated against the average potential of a real crystal. The separations $D_X$ are free of this difficulty.

## Relation to real gate oxides

The lattice constant and elastic ratio are rough values for MgO, and the numbers apply to that crystal alone. Isotropic expansion by 1% is large for a device: with a rough thermal expansion coefficient of $10^{-5}$ K$^{-1}$ it would take about 1000 K of heating. Heating by 400 K changes the O site potential by $-0.095$ V through expansion alone, with lattice vibrations left out. For a crystalline film held by its substrate, the biaxial case is the more relevant one.

Two further assumptions can be sized roughly. If covalency reduces the ionic charge to $1.7e$, held fixed under strain, the point-ion site shift falls from 0.237 to 0.201 V, and the cation-reference error from 0.47 to 0.40 eV. Band formation places the valence edge above the O 2p centre. If that height is 2.5 eV and varies as $1/d^2$, expansion lowers the edge by 0.049 eV relative to the centre. Added to the extended-ion result, this reduces $\Delta D_{\rm Mg}$ from 0.38 to about 0.33 eV. For the O reference it nearly cancels the 0.046 eV found above, but one of the two numbers rests on rough inputs, so the cancellation should not be relied on.

Pauli repulsion between neighbouring ions is missing from the embedded-ion model, and it is not a small correction. A Hartree–Fock cluster in which the six nearest Mg ions carry their electrons, computed with one modest basis set, gives an error of about 0.13 eV for the O 1s reference and about 0.26 eV for the Mg 2p reference under the same 1% expansion, before any shift of the band edge. Electron correlation and charge transfer beyond this cluster remain outside these estimates. So do amorphous layers and charged defects, where sites of one element have different potentials. For an offset wanted to 0.1 eV, the safe procedure is to compute $D_X$ in a bulk cell with the same strain as the oxide layer at the interface. If only unstrained data exist, these models favour an O core level over a Mg one for isotropically expanded MgO, though the error of the O reference may itself exceed 0.1 eV. The numerical output below lists the main values with further digits; the figures for the cluster, the flexible basis sets and the 2p splitting come from separate calculations and are not listed there.

## Values computed for the example and the checks

```
POINT IONS
lattice constant, rough input: 0.421 nm
ion spacing d: 0.2105 nm
e/(4 pi eps0): 1.439965 V nm
Madelung constant, finite crystal: 1.74756
Madelung constant, Ewald: 1.747565
sum of the two site sums (zero if mean is zero): -3.9e-06
O site potential, unstrained: 23.909 V
Mg site potential, unstrained: -23.909 V
O site potential, 1% longer: 23.672 V
change at O site: -0.2367 V
change at Mg site: 0.2367 V
first-order estimate at O site: -0.2391 V
change at O for 1% in volume only: -0.0792 V
change of O-valence minus Mg-core: 0.4734 eV
FILM AND HEATING, POINT IONS
C12/C11, rough input: 0.32
out-of-plane strain for 1% in plane: -0.64 %
change at O site in this film: -0.1039 V
trace-law estimate for film: -0.1084 V
thermal expansion, rough input: 1.0e-05 1/K
change at O site for 400 K heating: -0.0953 V
HARTREE-FOCK IONS, 1% LONGER
<r2> of O2-: 24.667 bohr^2; strained: 24.821 bohr^2
<r2> of Mg2+: 4.718 bohr^2
O 1s shift in point-ion field: 0.1156 eV
O 2p shift in point-ion field: 0.1613 eV
O 2p minus O 1s, change: 0.0457 eV
Mg 2p shift in point-ion field: -0.2367 eV
neighbour-cloud penetration change at O: -0.0022 eV
neighbour-cloud penetration change at Mg: 0.0139 eV
O 2p minus Mg 2p, change with clouds: 0.3819 eV
extra mean potential V0, unstrained: 13.303 V
change of V0: -0.3237 V
O 1s from true mean, change: -0.2104 eV
Mg 2p from true mean, change: -0.5466 eV
triple to quadruple zeta shift of O-Mg change: -0.0004 eV
embedding cube 4 to 6 spacings, shift: -0.0000 eV
ROUGH ESTIMATES
reduced charge, rough input: 1.7 e
change at O site with it: -0.2012 V
edge above O 2p centre, rough input: 2.5 eV
edge shift if width goes as 1/d^2: -0.0493 eV
```
